\section*{Thermodynamic functions of the Varshni gap}

\subsection*{1. Setting and conventions}

Take an intrinsic semiconductor at temperature $T$ and fixed pressure $p$. The band gap follows the Varshni formula
\begin{equation}
E_g(T)=E_0-\frac{aT^2}{T+b},\qquad a>0,\quad b>0,
\label{eq:varshni}
\end{equation}
with $E_0$, $a$ and $b$ independent of $T$.

\textbf{The process.} One electron is moved from a specified state at the valence band edge to a specified state at the conduction band edge. Electron and hole are far apart and do not interact. The lattice re-equilibrates at the same $T$ and $p$.

\textbf{The convention.} $E_g$ is the change of the Gibbs energy of the crystal in this process. The symbols $\Delta S$, $\Delta H$ and $\Delta C_p$ denote the accompanying changes of entropy, enthalpy and heat capacity at constant pressure, all per pair. Since the band states are specified, the entropy of spreading the carriers over the bands is not part of $\Delta S$. It sits in the effective densities of states $N_c$ and $N_v$.

\textbf{Mass action.} For non-degenerate carriers in parabolic bands, with Fermi level $E_F$ and band edges $E_c$ and $E_v$,
\begin{equation}
n=N_c\,e^{-(E_c-E_F)/k_BT},\qquad p_h=N_v\,e^{-(E_F-E_v)/k_BT},
\end{equation}
where $n$ and $p_h$ are the electron and hole concentrations. The Fermi level cancels in the product. With $E_g=E_c-E_v$ and $n=p_h=n_i$,
\begin{equation}
n_i^2=N_cN_v\,e^{-E_g/k_BT}.
\label{eq:mass}
\end{equation}

\textbf{Result to be derived.}
\begin{equation}
\Delta S=\frac{aT(T+2b)}{(T+b)^2},\qquad
\Delta H=E_0+\frac{abT^2}{(T+b)^2},\qquad
\Delta C_p=\frac{2ab^2T}{(T+b)^3}.
\label{eq:result}
\end{equation}

\subsection*{2. First derivation: slope of the Gibbs energy}

Let $G_0$ be the Gibbs energy of the crystal without the pair and $G_1$ that of the crystal with it. Each is an equilibrium state, so each obeys
\begin{equation}
dG=-S\,dT+V\,dp .
\end{equation}
Subtract the two relations at constant $p$. With $E_g=G_1-G_0$,
\begin{equation}
\Delta S=-\left(\frac{\partial E_g}{\partial T}\right)_p .
\label{eq:slope}
\end{equation}

\textbf{Entropy.} Differentiate (\ref{eq:varshni}) by the quotient rule:
\begin{equation}
\Delta S=a\,\frac{2T(T+b)-T^2}{(T+b)^2}=\frac{aT(T+2b)}{(T+b)^2}.
\label{eq:S1}
\end{equation}

\textbf{Enthalpy.} From $G=H-TS$ for both crystals, $\Delta H=E_g+T\Delta S$. Put both terms over $(T+b)^2$:
\begin{equation}
\Delta H=E_0+aT^2\,\frac{(T+2b)-(T+b)}{(T+b)^2}
=E_0+\frac{abT^2}{(T+b)^2}.
\label{eq:H1}
\end{equation}

\textbf{Heat capacity.} At constant pressure $C_p=(\partial H/\partial T)_p$, hence
\begin{equation}
\Delta C_p=ab\,\frac{2T(T+b)-2T^2}{(T+b)^3}=\frac{2ab^2T}{(T+b)^3}.
\label{eq:C1}
\end{equation}
This completes (\ref{eq:result}). The order was entropy, enthalpy, heat capacity.

\subsection*{3. Second derivation: enthalpy averages and the Nernst theorem}

This route starts from microstates. It finds the enthalpy first, then the heat capacity, and the entropy last.

\textbf{Partition functions.} In the isobaric ensemble a microstate of energy $E_i$ and volume $V_i$ has the enthalpy value $h_i=E_i+pV_i$ and the weight $e^{-\beta h_i}$, with $\beta=1/k_BT$. Let $h_i$ belong to the crystal without the pair and $h'_j$ to the crystal with the pair in its specified band states:
\begin{equation}
Y_0=\sum_i e^{-\beta h_i},\qquad Y_1=\sum_j e^{-\beta h'_j}.
\end{equation}
The sums include the volumes, with the same $\beta$-independent measure in both. Since $G=-k_BT\ln Y$ in this ensemble, the ratio $R=Y_1/Y_0$ is
\begin{equation}
R=e^{-\beta E_g}.
\label{eq:R}
\end{equation}
By (\ref{eq:mass}), $R=n_i^2/(N_cN_v)$: the ratio is the equilibrium constant of pair formation.

\textbf{Averages.} The values $h_i$ and $h'_j$ do not depend on $\beta$. Differentiating a partition function therefore gives
\begin{equation}
-\frac{\partial\ln Y}{\partial\beta}=\langle h\rangle,\qquad
\frac{\partial^2\ln Y}{\partial\beta^2}=\langle h^2\rangle-\langle h\rangle^2 .
\label{eq:moments}
\end{equation}
The enthalpy is $H=\langle h\rangle$. With $d\beta/dT=-k_B\beta^2$, its temperature derivative is $C_p=k_B\beta^2(\langle h^2\rangle-\langle h\rangle^2)$. Subtract the values for the two crystals:
\begin{equation}
\Delta H=-\frac{\partial\ln R}{\partial\beta},\qquad
\Delta C_p=k_B\beta^2\,\frac{\partial^2\ln R}{\partial\beta^2}.
\label{eq:dR}
\end{equation}

\textbf{The Varshni gap in terms of $\beta$.} Insert $T=1/(k_B\beta)$ in $\beta E_g$. The quadratic term becomes a simple fraction:
\begin{equation}
\ln R=-\beta E_0+\frac{a}{k_B}\,\frac{1}{1+k_Bb\beta}.
\label{eq:lnR}
\end{equation}

\textbf{Enthalpy.} The first derivative gives
\begin{equation}
\Delta H=E_0+\frac{ab}{(1+k_Bb\beta)^2}=E_0+\frac{abT^2}{(T+b)^2},
\label{eq:H2}
\end{equation}
because $1+k_Bb\beta=(T+b)/T$.

\textbf{Heat capacity.} The second derivative gives
\begin{equation}
\Delta C_p=k_B\beta^2\,\frac{2k_Bab^2}{(1+k_Bb\beta)^3}
=\frac{2ab^2}{T^2}\,\frac{T^3}{(T+b)^3}=\frac{2ab^2T}{(T+b)^3}.
\label{eq:C2}
\end{equation}
It is positive. By (\ref{eq:moments}) the pair thus widens the enthalpy distribution of the crystal.

\textbf{Entropy.} Heat both crystals reversibly from zero temperature at constant pressure. The Nernst theorem, applied to the two crystals with the band states specified, sets $\Delta S(0)=0$. Then
\begin{equation}
\Delta S=\int_0^T\frac{\Delta C_p(T')}{T'}\,dT'
=\int_0^T\frac{2ab^2}{(T'+b)^3}\,dT'
=a\left[1-\frac{b^2}{(T+b)^2}\right].
\label{eq:S2}
\end{equation}
With $(T+b)^2-b^2=T(T+2b)$ this is the entropy in (\ref{eq:result}).

\textbf{Closure.} The three functions were found without the slope relation (\ref{eq:slope}). Combining them,
\begin{equation}
\Delta H-T\Delta S=E_0+\frac{abT^2-aT^2(T+2b)}{(T+b)^2}=E_0-\frac{aT^2}{T+b},
\end{equation}
which is the gap again.

\subsection*{4. Limits}

\textbf{Low temperature.} For $T\to0$ the leading terms are
\begin{equation}
E_g-E_0\to-\frac{aT^2}{b},\qquad \Delta H-E_0\to+\frac{aT^2}{b},\qquad \Delta S\to\frac{2aT}{b}.
\end{equation}
The enthalpy rises by as much as the gap falls.

\textbf{Maximum of the heat capacity.} From (\ref{eq:C1}),
\begin{equation}
\frac{d\,\Delta C_p}{dT}=\frac{2ab^2(b-2T)}{(T+b)^4}.
\end{equation}
The maximum lies at $T=b/2$ and has the height $8a/27$.

\textbf{High temperature.} Here $T\gg b$ is a limit of formula (\ref{eq:varshni}). Equation (\ref{eq:result}) gives $\Delta S\to a$, $\Delta H\to E_0+ab$ and $\Delta C_p\to0$. Polynomial division of (\ref{eq:varshni}) shows how the gap approaches its asymptote:
\begin{equation}
E_g=E_0+ab-aT-\frac{ab^2}{T+b}.
\label{eq:division}
\end{equation}
Insert this in (\ref{eq:mass}). The last term contributes a factor that tends to one, so
\begin{equation}
n_i\simeq\sqrt{N_cN_v}\;e^{a/2k_B}\,e^{-(E_0+ab)/2k_BT}.
\label{eq:high}
\end{equation}
The term linear in $T$ has become a constant prefactor.

\textbf{Comparison with a constant gap.} Let $n_i^{(0)}$ be the concentration for the constant gap $E_0$ and the same $N_c$ and $N_v$. At every $T$,
\begin{equation}
\frac{n_i}{n_i^{(0)}}=\exp\left[\frac{a}{2k_B}\,\frac{T}{T+b}\right].
\label{eq:gain}
\end{equation}
The ratio grows with $T$ from one to $e^{a/2k_B}$. At finite $T$ the full factor $e^{a/2k_B}$ must not be combined with the activation energy $E_0$: this would overestimate $n_i$ by the factor $\exp[ab/2k_B(T+b)]$.

\subsection*{5. What an Arrhenius plot measures}

Equation (\ref{eq:dR}) with $R=n_i^2/(N_cN_v)$ reads
\begin{equation}
-2k_B\,\frac{d}{d(1/T)}\ln\frac{n_i}{\sqrt{N_cN_v}}=\Delta H .
\label{eq:arr}
\end{equation}
The slope gives the enthalpy, which exceeds the gap at the same temperature by $T\Delta S$. If the effective masses are independent of temperature, $N_cN_v\propto T^3$, and the plot of $n_i$ itself has
\begin{equation}
-2k_B\,\frac{d\ln n_i}{d(1/T)}=\Delta H+3k_BT .
\label{eq:arr2}
\end{equation}

\subsection*{6. Numbers for a silicon model}

The assumed Varshni parameters are $a=$ 0.473 meV/K and $b=$ 636 K. The compiled gap of silicon, 1.12 eV at 300 K (Wing 2021), fixes the remaining constant:
\begin{equation}
E_0=E_g(T_1)+\frac{aT_1^2}{T_1+b},\qquad T_1=300\ \mathrm{K}.
\end{equation}
This gives $E_0=$ 1.165 eV. The functions below are those of this model.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $E_g$ (eV) & $\Delta H$ (eV) & $\Delta S$ (meV/K) & $\Delta C_p$ (meV/K)\\
\hline
150 & 1.152 & 1.176 & 0.163 & 0.118\\
300 & 1.120 & 1.196 & 0.255 & 0.140\\
600 & 1.028 & 1.236 & 0.348 & 0.122
\end{tabular}
\end{center}

\textbf{Entropy and enthalpy at 300 K.} In units of $k_B$ the pair entropy is 2.95. The enthalpy exceeds the gap by $T\Delta S=$ 76.4 meV. With temperature-independent masses, (\ref{eq:arr2}) gives an Arrhenius energy of 1.274 eV.

\textbf{High-temperature constants.} The limiting enthalpy is $E_0+ab=$ 1.466 eV, and the limiting gain is $e^{a/2k_B}=$ 15.6. At 300 K the gain (\ref{eq:gain}) is 2.41.

\textbf{Extrapolation from 300 K to 600 K.} Let $\eta=n_i/\sqrt{N_cN_v}$. Integrating (\ref{eq:arr}) from $T_1$ to $T_2$ gives
\begin{equation}
\ln\frac{\eta(T_2)}{\eta(T_1)}=\int_{T_1}^{T_2}\frac{\Delta H(T)}{2k_BT^2}\,dT
=\frac{E_g(T_1)}{2k_BT_1}-\frac{E_g(T_2)}{2k_BT_2}.
\label{eq:extra}
\end{equation}
For $T_2=$ 600 K the logarithm is 11.72. Two shortcuts replace $\Delta H(T)$ in the integral by a constant:
\begin{itemize}
\item With $\Delta H(T_1)$, the predicted $\eta(T_2)$ is 0.857 times the value from (\ref{eq:extra}).
\item With $E_g(T_1)$, it is 0.410 times that value.
\end{itemize}
Both predictions are too low. The first ignores $\Delta C_p>0$, and the second also drops the contribution $T_1\Delta S(T_1)$ to the enthalpy.

\subsection*{7. What each route assumes}

\textbf{Common premises.} The pressure is fixed, and the gap obeys (\ref{eq:varshni}) with constant $E_0$, $a$ and $b$. The gap is a Gibbs energy per pair, and electron and hole do not interact. The link to $n_i$ also requires non-degenerate carriers in parabolic bands.

\textbf{First route.}
\begin{itemize}
\item The crystals with and without the pair are equilibrium states with differentiable Gibbs energies.
\item No microstates and no value of the entropy at zero temperature are needed.
\item The formula for the gap is needed in a neighbourhood of the temperature considered.
\end{itemize}

\textbf{Second route.}
\begin{itemize}
\item The isobaric ensemble describes both crystals, and their microscopic values $h_i$ and $h'_j$ are independent of temperature. The temperature dependence of $E_g$ comes from the statistical weights.
\item The enthalpy and heat capacity need the formula for the gap near the temperature considered.
\item The entropy needs $\Delta S(0)=0$ and the formula from zero temperature up to $T$.
\end{itemize}

The first route reads the entropy from a slope. The second accumulates it from heat capacities. Under their stated premises, both give (\ref{eq:result}).